Why tenfold faster surface recombination costs a silicon cell 60 mV

Consider a silicon solar cell at open circuit in which one surface removes every carrier pair that the light makes. Light makes G pairs per unit area and second. The surface has a recombination velocity S, the donor density is N and the intrinsic carrier density is ni. If carriers spread through the wafer so easily that their density is uniform, neither the thickness nor the diffusivity matters. Voltage enters the carrier statistics through qV/kT, where q is the elementary charge. Only G and S contain the second, so they must appear as the ratio G/S, which is a density. Dimensions therefore require

V = (kT/q) F(G/(S ni), N/ni).

A tenfold larger S has the same effect as tenfold weaker light, and the natural unit of the answer is kT/q, or 25.85 mV at 300 K.

A symmetry of Boltzmann statistics fixes how the voltage depends on each carrier density. Moving the quasi-Fermi level of one carrier by an energy δ multiplies that carrier's density by exp(δ/kT), whatever the density was before. Equal factors in density therefore correspond to equal steps in energy, and the function with this property is the logarithm. If tenfold S lowers one carrier density tenfold and leaves the other alone, the voltage falls by

(kT/q) ln 10 = 25.85 mV × 2.3026 = 59.5 mV.

It remains to show when one density does fall tenfold, when the other stays put, and how nearly a cell meets these conditions.

**From carrier densities to voltage**

Take an n-type wafer with an illuminated, oxidized surface at x = 0 and a p⁺ junction covering the rear at x = W. Electrons leave through a small contact to the base, whose own recombination is neglected. Let Fn and Fp be the electron and hole quasi-Fermi levels, Ec and Ev the band edges, and Nc and Nv the effective densities of the bands. For doping well below Nc,

n = Nc exp[−(Ec − Fn)/kT],
p = Nv exp[−(Fp − Ev)/kT].

Multiplying the two gives

np = Nc Nv exp[−(Ec − Ev)/kT] exp[(Fn − Fp)/kT].

In equilibrium Fn = Fp and np = ni², so the factors before the last exponential equal ni². With good contacts, Fn continues level to the electron contact and Fp continues level across the junction into the p⁺ region. The splitting at the junction is then qV, and

V = (kT/q) ln(np/ni²).

Light adds equal excess densities Δp of electrons and holes, since the interior stays neutral. Hence n = N + Δp. The hole density is p = ni²/N + Δp, in which the first term is negligible under illumination.

**Why S is a constant**

Let the surface hold Nit traps per unit area at midgap, with the same capture coefficient c for electrons and holes. Here c is a capture cross section times a thermal speed. A fraction f of the traps holds an electron. Electrons are captured by empty traps and emitted from full ones, and holes do the reverse. The net capture rates per unit area are

electrons: c Nit [n(1 − f) − ni f],
holes: c Nit [p f − ni(1 − f)].

The emission terms contain ni because each rate must vanish in equilibrium, and for a midgap level this happens with n = p = ni and f = 1/2. In the steady state the two rates are equal:

n − n f − ni f = p f − ni + ni f,
f = (n + ni)/(n + p + 2ni),
1 − f = (p + ni)/(n + p + 2ni).

Insert these in the hole rate. The terms p ni cancel, and with S = c Nit the recombination rate is

U = S (np − ni²)/(n + p + 2ni).

In low injection, Δp ≪ N, the numerator is close to NΔp and the denominator is close to N. Then

U = S Δp.

The surface waits for holes, because electrons are plentiful. Its velocity S does not depend on the light, and it is proportional to the number of traps.

**The 60 mV law**

At open circuit no carriers are collected, so generation equals recombination:

G = S Δp, or Δp = G/S.

With n ≈ N and p ≈ G/S, the voltage is

Voc = (kT/q) ln[G N/(S ni²)].

Replacing S by 10S subtracts (kT/q) ln 10. Light, doping and temperature are held fixed. The value of ni affects the voltage itself but cancels from the difference.

The factor is ln 10 rather than 2 ln 10 because the doping pins the electron density. The surface removes electrons and holes in pairs, but losing most of the excess hardly changes the total number of electrons. The hole density falls tenfold, and the hole quasi-Fermi level carries the voltage loss.

**What "slow" means**

Holes must travel to the surface. At open circuit the total current is zero, so electrons and holes flow with the same flux J, counted positive toward larger x. Let E be the electric field and e = qE/kT. With a prime for d/dx, and with mobility equal to qD/kT for each carrier,

J/Dp = −p′ + p e,
J/Dn = −n′ − n e.

Neutrality gives n′ = p′. Multiply the first line by n, the second by p, and add. The field cancels:

J (n/Dp + p/Dn) = −(n + p) p′.

The pair therefore diffuses with coefficient (n + p)/(n/Dp + p/Dn), which becomes Dp in low injection.

Now let g(x) be the generation rate per volume, and let the front surface be the sole sink. The flux toward the front at x must carry every pair made beyond x:

Dp dΔp/dx = ∫ₓᵂ g(y) dy.

Integrate from 0 to W. On the right, a pair made at y is counted for all x between 0 and y, which gives it the weight y. With x̄ for the mean generation depth,

Δp(W) − Δp(0) = (1/Dp) ∫₀ᵂ y g(y) dy = G x̄/Dp.

Since Δp(0) = G/S, the density that sets the voltage is

Δp(W) = G (1/S + x̄/Dp).

The two terms act like resistances in series. The surface is slow if S ≪ Dp/x̄. In the opposite limit the carriers are held up on their way to the surface, and making it still faster gains it almost nothing.

**What "dominates" and "low injection" mean**

Suppose the profile is flat again, but other processes remove pairs at the rate sΔp. Keep S and s constant and let Δp be comparable with N. Then

Δp = G/(S + s),
V = (kT/q) ln[Δp(N + Δp)/ni²].

The first line gives dΔp/d ln S = −Δp S/(S + s). The second gives dV/dΔp = (kT/q)[1/Δp + 1/(N + Δp)]. Their product, multiplied by ln 10, is the local slope per decade:

−(kT/q) ln 10 × S/(S + s) × (N + 2Δp)/(N + Δp).

The second factor is the share of recombination that the surface takes. If it takes half, the slope is halved. The third factor is 1 in low injection and 2 in high injection, where both densities follow the light. The loss in high injection is therefore 119 mV per decade if the surface takes all the recombination, and less if it has competitors. Departures from the two conditions thus pull the slope in opposite directions.

**A cell in numbers**

Take a wafer 150 µm thick with N = 3×10¹⁶ cm⁻³ and ni = 10¹⁰ cm⁻³. A photocurrent of 40 mA/cm², divided by q, gives G = 2.497×10¹⁷ cm⁻² s⁻¹. With c = 10⁻⁸ cm³/s, a rise of the trap density from 10¹⁰ to 10¹¹ cm⁻² raises S from 100 to 1000 cm/s.

At S = 100 cm/s the simple law gives Δp = 2.497×10¹⁵ cm⁻³, which is 8.3% of the doping, and

Voc = 25.852 mV × ln[(2.497×10¹⁵ × 3×10¹⁶)/10²⁰] = 706.8 mV.

At S = 1000 cm/s the excess is tenfold smaller and Voc = 647.3 mV. The difference is 59.5 mV.

An excess of 8.3% is low but not negligible. Keeping the full trap formula with a flat profile, and neglecting ni² and 2ni, the balance reads

G = S np/(N + 2Δp), or np = (G/S)(N + 2Δp).

Solving it gives Δp = 2.703×10¹⁵ and 2.517×10¹⁴ cm⁻³ for the two surfaces. The last bracket also shrinks as S rises, so the loss grows to 63.4 mV. Of this, the hole level supplies 61.4 mV and the electron level 2.0 mV.

Three further effects were added to this trap model. Generation decays exponentially with a length of 20 µm, so x̄ = 19.9 µm, and the diffusivities are Dp = 12 and Dn = 28 cm²/s. A bulk lifetime τ = 1 ms, which stands for defects alone, removes pairs at the velocity W/τ = 15.0 cm/s. Auger and radiative recombination are left out here and taken up at the end. The p⁺ emitter, with saturation current density J0 = 10 fA/cm², removes the flux (J0/q)(np/ni² − 1). In low injection this corresponds to a velocity J0N/(q ni²) = 18.7 cm/s. The transport equation was integrated numerically from the front, and the starting density was adjusted until the hole flux matched the emitter loss at the rear. For S rising from 100 to 1000 cm/s the voltage losses are:

- trap model with diffusion: 59.8 mV;
- trap model with bulk recombination: 59.3 mV;
- trap model with emitter recombination: 58.1 mV;
- trap model with all three: 51.5 mV.

Diffusion alone happens to offset most of the 3.9 mV that finite injection adds, and bulk or emitter recombination alone offsets more than all of it. A loss close to 59.5 mV is therefore no proof that the simple law's conditions hold. Together the three effects outweigh finite injection, and the loss ends 8 mV below the ideal value.

The low-injection formulas show where this comes from. Bulk and emitter together have s = 33.7 cm/s. The surface takes 100/133.7 = 75% of the recombination before the change and 1000/1033.7 = 97% after it. This lowers the loss by 25.85 mV × ln(1.337/1.034) = 6.6 mV. For diffusion, Dp/x̄ = 6025 cm/s, so S x̄/Dp rises from 0.017 to 0.166. This lowers the loss by 25.85 mV × ln(1.166/1.017) = 3.5 mV. The estimate is then about 49 mV. The full solution, which includes finite injection and the coupling between the effects, gives 51.5 mV.

The voltages themselves are 701.6 and 650.0 mV. The first lies below its ideal value because of the added recombination. The second lies above its ideal value because holes pile up at the junction while they diffuse to the fast surface.

The fast limit is plain in the same cell without bulk or emitter loss. Between S = 10⁵ and 10⁶ cm/s, 1/S falls from 10⁻⁵ to 10⁻⁶ s/cm, while x̄/Dp stays at 1.66×10⁻⁴ s/cm. The tenfold rise costs 25.85 mV × ln(1.76/1.67) = 1.4 mV.

**Charge in the oxide**

An oxide on silicon can carry positive fixed charge, which draws electrons to the surface and repels holes. Let u be the band bending in units of kT, so that the densities become n exp(u) and p exp(−u). With permittivity ε, Poisson's equation reads

u″ = (q²/εkT)[n exp(u) − p exp(−u) − N].

Multiply by u′ and integrate from the neutral interior, where u = u′ = 0:

(u′)²/2 = (q²/εkT)[n(exp(u) − 1) + p(exp(−u) − 1) − N u].

At the surface the field has the size (kT/q)|u′|, and ε times this must equal the fixed charge per unit area. The traps are taken to be neutral when they hold an electron. Nearly all of them do at this n-type surface, so their own charge is neglected. For 10¹¹ charges per cm² and ε = 11.7 ε₀, low injection gives exp(u) = 3.14. The surface hole density, and with it the effective S, falls by this factor. In a charged cell S must therefore be defined with Δp at the inner edge of the space charge.

To compare equal effective velocities, the trap densities were raised 3.14-fold, which restores S = 100 and 1000 cm/s. The trap model with a flat profile then loses 60.3 mV instead of 63.4 mV. Two changes of similar size cause this. The fixed charge now supplies much of the surface electron density, which therefore responds less to the light. It also repels holes, so they add less to the sum n + p in the trap formula. With diffusion, bulk and emitter included as well, the loss is 50.0 mV.

**Beside a real cell**

The numbers are round, and the bulk is too good for a real cell. At N = 3×10¹⁶ cm⁻³, Auger and radiative recombination alone limit the lifetime in silicon to about 0.3–0.4 ms, so a total lifetime of 1 ms is out of reach. Adding them to the uncharged cell with diffusion, bulk and emitter lowers its loss from 51.5 to about 45 mV. A well-made oxide can reach S well below 100 cm/s on moderately doped silicon, so the example starts from mediocre passivation. Better passivation does not bring the cell closer to the simple law. Low injection needs S ≫ G/N = 8.3 cm/s, dominance needs S ≫ 33.7 cm/s even without Auger and radiative recombination, and a slow surface needs S ≪ 6025 cm/s. The window between these limits is less than two and a half decades wide, and one decade of change uses much of it. In this cell the competing recombination moves the result most, and the effects in the model bring 59.5 mV down to 50–52 mV, before Auger and radiative recombination lower it further. This balance belongs to the high doping chosen here. With N = 2×10¹⁵ cm⁻³ and the other inputs unchanged, the excess is comparable with the doping at S = 100 cm/s, and the uncharged cell loses about 79 mV even with Auger and radiative recombination included. Real interface traps are also spread in energy and capture the two carriers unequally, so S can vary with injection in ways this model omits. Temperature matters too: a cell held at 330 K has an ideal loss of 65.5 mV per decade, because the slope is proportional to T.

Numerical values quoted here were computed with a short program.
